\section{Subgrain lengths as random walks: Louat's model and the Rayleigh distribution}

A recovered aluminium wiring line is modelled here as a row of subgrains separated by subboundaries that wander at random along the line. Subgrains that shrink to zero length vanish, and the mean length of the remaining ones grows. The derivation leads from the motion of single boundaries to Louat's diffusion equation for the subgrain length, then to the distribution of lengths at long times and to the growth law.

\subsection{Premises and conventions}

The coordinate along the line is $z$. Four premises define the model.

\begin{enumerate}
\item \textbf{Bamboo geometry.} Every subboundary is a plane normal to the line and spans its whole cross-section. A subgrain is then described by one number, its length $R$, the distance between its two boundaries.
\item \textbf{Random motion.} As long as boundaries are apart, they perform independent Brownian motions without drift. The displacement of one boundary in a time $t$ is Gaussian with mean zero and variance $2Bt$, where $B$ is the boundary diffusivity, equal for all boundaries and constant in time.
\item \textbf{Merging.} Two boundaries that meet become one boundary, which continues with the same $B$. No boundaries are created.
\item \textbf{Long line.} The line continues without end on both sides of the stretch that is counted.
\end{enumerate}

The rotation of the lattice across a merged boundary is the product of the two rotations that it unites. Premise 3 therefore excludes pairs of exactly opposite rotations, whose product is the identity and which would leave no boundary behind.

The counted stretch contains $K$ subgrains at time zero, with lengths $R_1,\dots,R_K$, all positive. Its initial length is
\begin{equation}
\Lambda=\sum_{i=1}^{K}R_i .
\label{eq:fill}
\end{equation}
The size distribution $f(R,t)$ is defined so that $\Lambda f(R,t)\,dR$ is the expected number of these subgrains that survive at time $t$ with a length between $R$ and $R+dR$. The expected number of survivors per unit initial length, and the mean length, are
\begin{equation}
N(t)=\int_0^\infty f\,dR,\qquad
\langle R\rangle=\frac{1}{N}\int_0^\infty R f\,dR .
\label{eq:defs}
\end{equation}

\subsection{From boundary motion to size diffusion}

The length of a subgrain is the difference of the positions of its two boundaries. The difference of two independent Gaussian displacements is Gaussian, its mean is the difference of the means, and its variance is the sum of the variances. Hence the change of $R$ in a time $t$, as long as the subgrain survives, is that of a random walk with mean zero and variance
\begin{equation}
2Bt+2Bt=2Dt,\qquad D=2B .
\label{eq:D}
\end{equation}
The size diffusivity $D$ is twice the boundary diffusivity because both ends move.

The disappearance of a neighbour does not disturb this walk. When the neighbour on the right vanishes, the right boundary of our subgrain merges with the next one. The merged boundary starts from the same position and moves with the same $B$ by premise 3, so $R$ neither jumps nor changes its statistics. The same holds on the left. Each subgrain length is thus a random walk of diffusivity $D$ until it first reaches zero.

Without the stop at zero, a change of length $\rho$ in the time $t$ has the probability density
\begin{equation}
g(\rho,t)=\frac{1}{\sqrt{4\pi Dt}}\,\exp\!\left(-\frac{\rho^2}{4Dt}\right).
\label{eq:g}
\end{equation}
Differentiation gives
\begin{equation}
\frac{\partial g}{\partial t}
=\left(\frac{\rho^2}{4Dt^2}-\frac{1}{2t}\right)g
=D\,\frac{\partial^2 g}{\partial\rho^2},
\label{eq:gdiff}
\end{equation}
so $g$ obeys the diffusion equation.

\subsection{The absorbing boundary}

Let $G(R,R_0,t)$ be the probability density that a subgrain of initial length $R_0$ survives to time $t$ and then has length $R$. It equals the density of all free walks from $R_0$ to $R$, minus that of the walks which touch zero on the way.

The second part follows from a reflection. Take a walk from $R_0>0$ to $R>0$ that touches zero, and change the sign of its path up to the first contact. The result is a walk from $-R_0$ to $R$. It has the same statistical weight, because steps up and down are equally likely. Conversely, every continuous walk from $-R_0$ to $R$ has to pass zero, and reflecting it up to its first contact restores the original walk. The two sets of walks correspond one to one, and the density to be subtracted is $g(R+R_0,t)$:
\begin{equation}
G(R,R_0,t)=g(R-R_0,t)-g(R+R_0,t).
\label{eq:G}
\end{equation}

Expectations add even if the walks of neighbours are correlated, as they are here because neighbours share a boundary. The size distribution is therefore the sum over the initial subgrains,
\begin{equation}
f(R,t)=\frac{1}{\Lambda}\sum_{i=1}^{K}G(R,R_i,t).
\label{eq:fsum}
\end{equation}
Both terms of \eqref{eq:G} obey the diffusion equation in $R$, and they cancel at $R=0$ because $g$ is even in its first argument. It follows that
\begin{equation}
\frac{\partial f}{\partial t}=D\,\frac{\partial^2 f}{\partial R^2}\quad(R>0),\qquad f(0,t)=0\quad(t>0).
\label{eq:louat}
\end{equation}
This is Louat's model. Here the equation and its absorbing boundary condition are consequences of premises 1 to 4.

\subsection{What is conserved and what is lost}

The first moment of $G$ is
\begin{equation}
\int_0^\infty R\,G\,dR
=\int_0^\infty R\,g(R-R_0,t)\,dR-\int_0^\infty R\,g(R+R_0,t)\,dR .
\end{equation}
In the second integral put $R=-R'$. Since $g$ is even, the integral with its minus sign becomes $\int_{-\infty}^{0}R'g(R'-R_0,t)\,dR'$. The two parts join to an integral over the whole axis, which is the mean of a Gaussian centred at $R_0$:
\begin{equation}
\int_0^\infty R\,G\,dR=\int_{-\infty}^{\infty}R\,g(R-R_0,t)\,dR=R_0 .
\label{eq:first}
\end{equation}
Summing over the subgrains with \eqref{eq:fsum} and \eqref{eq:fill}, and using \eqref{eq:defs}, we find
\begin{equation}
\int_0^\infty R f\,dR=1,\qquad N\langle R\rangle=1
\label{eq:cons}
\end{equation}
at all times. The expected total length is conserved: what the vanishing subgrains lose, the others gain. The conserved quantity is the first moment, which is the condition for filling a line.

The number is not conserved. The probability that a subgrain survives and is longer than $\ell\ge 0$ follows by integrating the two Gaussians in \eqref{eq:G},
\begin{equation}
\int_\ell^\infty G\,dR=\frac12\left[\operatorname{erfc}\!\left(\frac{\ell-R_0}{2\sqrt{Dt}}\right)-\operatorname{erfc}\!\left(\frac{\ell+R_0}{2\sqrt{Dt}}\right)\right].
\label{eq:tail}
\end{equation}
For $\ell=0$ the relation $\operatorname{erfc}(\mp u)=1\pm\operatorname{erf}(u)$ turns this into the survival probability $\operatorname{erf}\bigl(R_0/2\sqrt{Dt}\bigr)$. Hence
\begin{equation}
N(t)=\frac{1}{\Lambda}\sum_{i=1}^{K}\operatorname{erf}\!\left(\frac{R_i}{2\sqrt{Dt}}\right).
\label{eq:N}
\end{equation}

\subsection{Growth law with an error bound}

For $s\ge0$ we have $1-s^2\le e^{-s^2}\le1$. Integrating from $0$ to $u$ and multiplying by $2/\sqrt\pi$ gives
\begin{equation}
\frac{2}{\sqrt\pi}\left(u-\frac{u^3}{3}\right)\le\operatorname{erf}(u)\le\frac{2u}{\sqrt\pi}.
\label{eq:erf}
\end{equation}
We set $u=R_i/2\sqrt{Dt}$. Then $2u/\sqrt\pi=R_i/\sqrt{\pi Dt}$ and $u^2/3=R_i^2/12Dt$. Summing over $i$ with \eqref{eq:fill} yields
\begin{equation}
\frac{1-\delta}{\sqrt{\pi Dt}}\le N(t)\le\frac{1}{\sqrt{\pi Dt}},\qquad
\delta=\frac{1}{12Dt}\,\frac{\sum_i R_i^3}{\sum_i R_i}.
\label{eq:Nbound}
\end{equation}
Because $\langle R\rangle=1/N$, the mean length satisfies, as soon as $\delta<1$,
\begin{equation}
\sqrt{\pi Dt}\le\langle R\rangle\le\frac{\sqrt{\pi Dt}}{1-\delta}.
\label{eq:Rbound}
\end{equation}
The quantity $\delta$ falls as $1/t$. At long times, therefore,
\begin{equation}
\langle R\rangle\to\sqrt{\pi Dt},\qquad N\to\frac{1}{\sqrt{\pi Dt}}\propto t^{-1/2},
\label{eq:growth}
\end{equation}
where the arrow means that the ratio of the two sides tends to one. The initial lengths have dropped out of the growth law.

\subsection{The long-time size distribution}

Writing out the two Gaussians of \eqref{eq:G} and collecting the common factor gives
\begin{equation}
G(R,R_i,t)=\frac{1}{\sqrt{\pi Dt}}\,
\exp\!\left(-\frac{R^2+R_i^2}{4Dt}\right)\sinh\!\left(\frac{RR_i}{2Dt}\right).
\label{eq:sinh}
\end{equation}
We compare this with the function
\begin{equation}
f_{\mathrm L}(R,t)=\frac{R}{2\sqrt\pi\,(Dt)^{3/2}}\exp\!\left(-\frac{R^2}{4Dt}\right).
\label{eq:fL}
\end{equation}
With the scaled lengths $r=R/\sqrt{Dt}$ and $v_i=R_i/\sqrt{Dt}$, equations \eqref{eq:fsum} and \eqref{eq:sinh} give the ratio
\begin{equation}
\frac{f(R,t)}{f_{\mathrm L}(R,t)}=\sum_{i=1}^{K}\frac{R_i}{\Lambda}\;
e^{-v_i^2/4}\,\frac{\sinh(rv_i/2)}{rv_i/2}.
\label{eq:ratio}
\end{equation}
At long times every $v_i$ tends to zero. The exponential and the quotient then both tend to one, uniformly for $r$ in any bounded interval. The weights $R_i/\Lambda$ add up to one by \eqref{eq:fill}. The ratio therefore tends to one, and
\begin{equation}
f(R,t)\to f_{\mathrm L}(R,t)\propto R\,t^{-3/2}\exp\!\left(-\frac{R^2}{4Dt}\right)
\label{eq:limit}
\end{equation}
at fixed $R/\sqrt{Dt}$.

The function $f_{\mathrm L}$ also solves \eqref{eq:louat} by itself. Differentiating \eqref{eq:g} shows that
\begin{equation}
f_{\mathrm L}(R,t)=-2\,\frac{\partial g(R,t)}{\partial R}.
\label{eq:dipole}
\end{equation}
A derivative of a solution of the diffusion equation with respect to $R$ is again a solution, and the derivative of an even function vanishes at $R=0$.

\subsection{Scaling to the mean: the Rayleigh distribution}

Let $x=R/\langle R\rangle$. The probability density of $x$ among the surviving subgrains is $f$ divided by $N$ and multiplied by $dR/dx=\langle R\rangle$. With $N=1/\langle R\rangle$ this is
\begin{equation}
P(x)=\frac{\langle R\rangle}{N}\,f(x\langle R\rangle,t)=\langle R\rangle^2 f(x\langle R\rangle,t).
\label{eq:Pdef}
\end{equation}
At long times we insert $f_{\mathrm L}$ and $Dt=\langle R\rangle^2/\pi$. This is permitted because $x\langle R\rangle/\sqrt{Dt}$ tends to the finite value $\sqrt\pi\,x$ and the convergence of \eqref{eq:ratio} is uniform near it. The exponent becomes
\begin{equation}
\frac{R^2}{4Dt}=\frac{\pi x^2}{4},
\end{equation}
and the prefactor becomes
\begin{equation}
\langle R\rangle^2\,\frac{x\langle R\rangle}{2\sqrt\pi}\,\frac{\pi^{3/2}}{\langle R\rangle^3}=\frac{\pi x}{2}.
\end{equation}
The result is the Rayleigh distribution with unit mean,
\begin{equation}
P(x)=\frac{\pi x}{2}\exp\!\left(-\frac{\pi x^2}{4}\right).
\label{eq:P}
\end{equation}
It contains neither $D$ nor $t$: the distribution keeps its shape while the mean grows.

\subsection{Consequences of the distribution}

\paragraph{Moments.} The substitution $s=\pi x^2/4$ gives $P\,dx=e^{-s}ds$ and $x=2\sqrt{s/\pi}$. Hence
\begin{equation}
\langle x^n\rangle=\left(\frac{2}{\sqrt\pi}\right)^{n}\Gamma\!\left(1+\frac n2\right).
\label{eq:mom}
\end{equation}
For $n=0$ and $n=1$ this is one, which confirms the norm and the unit mean. For $n=2$ it is $4/\pi$, so the standard deviation of $x$ is $\sqrt{4/\pi-1}$, or 0.523. Setting $dP/dx=0$ places the most frequent length at $x=\sqrt{2/\pi}$, or 0.798, below the mean.

\paragraph{Large subgrains.} The same substitution gives the fraction of subgrains with scaled length above $x$,
\begin{equation}
F(x)=\int_x^\infty P(y)\,dy=\exp\!\left(-\frac{\pi x^2}{4}\right).
\label{eq:F}
\end{equation}
The share of the line length that these subgrains occupy weights each of them with its length. Integration by parts with $P=-dF/dy$ gives
\begin{equation}
A(x)=\int_x^\infty yP(y)\,dy=xF(x)+\int_x^\infty F(y)\,dy
=x\,e^{-\pi x^2/4}+\operatorname{erfc}\!\left(\frac{\sqrt\pi\,x}{2}\right).
\label{eq:A}
\end{equation}

\paragraph{Rate of loss.} Integrating \eqref{eq:louat} over $R$, with a vanishing slope at infinity, gives
\begin{equation}
\frac{dN}{dt}=-D\left.\frac{\partial f}{\partial R}\right|_{R=0}.
\label{eq:loss}
\end{equation}
Subgrains leave through the origin at a rate set by the slope of $f$ there. For $f_{\mathrm L}$ the right side is $-\tfrac12(\pi D)^{-1/2}t^{-3/2}$, which is the time derivative of $(\pi Dt)^{-1/2}$, in agreement with \eqref{eq:growth}.

\paragraph{A line that starts with the Rayleigh shape.} Suppose that the initial lengths are so numerous that their distribution may be replaced by the smooth function $f_{\mathrm L}(R,t_0)$ with some $t_0>0$. The sum \eqref{eq:fsum} becomes an integral over $R_0$. Since $f_{\mathrm L}$ is odd in its first argument, the two terms of $G$ combine to a convolution over the whole axis:
\begin{equation}
f(R,t)=\int_{-\infty}^{\infty}f_{\mathrm L}(R_0,t_0)\,g(R-R_0,t)\,dR_0 .
\end{equation}
By \eqref{eq:dipole} this is $-2\,\partial/\partial R$ of the convolution of two Gaussians. Their variances $2Dt_0$ and $2Dt$ add, so the convolution is $g(R,t_0+t)$, and
\begin{equation}
f(R,t)=f_{\mathrm L}(R,t_0+t),\qquad
\langle R\rangle^2(t)=\langle R\rangle^2(0)+\pi Dt .
\label{eq:shift}
\end{equation}
Such a line has the shape \eqref{eq:P} at every time, and the square of its mean length grows linearly from the start. Two mean lengths measured at different times then determine $D$ from the slope.

\subsection{Numerical illustration: a recovered aluminium line}

Consider a stretch of 0.1 cm of the model line, held for 3600 s at constant temperature. The initial subgrains are assumed to have equal lengths $a$ of 400 nm, and the boundary diffusivity $B$ is assumed to be 250 nm$^2$/s. The results below rest on these two assumed parameters and belong to the model, not to aluminium as a material.

\begin{enumerate}
\item \textbf{Size diffusivity.} Equation \eqref{eq:D} gives $D=2B$, which is 500 nm$^2$/s.
\item \textbf{Error bound.} For equal lengths the quotient of sums in \eqref{eq:Nbound} is $a^2$, so $\delta=a^2/12Dt$. Its value is 0.74\,\%, and the long-time growth law holds within one per cent.
\item \textbf{Mean length.} The growth law $\sqrt{\pi Dt}$ gives 2378 nm. The full expression \eqref{eq:N}, with $\langle R\rangle=1/N$, gives 2396 nm, which lies between the limits of \eqref{eq:Rbound}.
\item \textbf{Number.} The stretch starts with 2500 subgrains. The expected number that survive is $\Lambda N$, or 417.
\item \textbf{Long subgrains.} A length of 4000 nm corresponds to $x$ equal to 1.68 when the mean is taken from the growth law. By \eqref{eq:F} the fraction of longer subgrains is 10.8\,\%. Dividing \eqref{eq:tail} by the survival probability, with $R_0=a$, gives 11.2\,\% for the equal initial lengths.
\item \textbf{Share of the line.} By \eqref{eq:A} these long subgrains occupy 21.7\,\% of the line length, a larger share than their share in number.
\end{enumerate}

The two values in step 5 agree within a twentieth. After this anneal a line that began with a single subgrain length has thus come close to the Rayleigh form in the fraction of subgrains beyond 4000 nm.